\section*{Compressive strain and the Curie-Weiss temperature of a SrTiO3 gate film}

\section*{Question}

A cubic SrTiO$_3$ film grows coherently on a thick (001) substrate, which fixes its in-plane strains at $x_1=x_2=u$, $x_6=0$. Its upper face is free of stress. Strain is measured from the unstressed cubic film at the same temperature, so $u<0$ means compression. At zero stress the energy density for uniform polarization $P$ along a cube axis is
\[
F_0=aP^2+bP^4,\qquad a=\frac{T-\theta}{2\varepsilon_0C},\qquad b>0 .
\]
The stress-free strain is $Q_{11}P^2$ along the polarization and $Q_{12}P^2$ across it. Elasticity is linear, and the electrodes are ideal and short-circuited unless stated otherwise.

Given: $Q_{12}=-0.0135$ m$^4$/C$^2$, $s_{11}+s_{12}=2.67\times10^{-12}$ Pa$^{-1}$, $C=80\,000$ K. Rough typical values: $Q_{11}=0.046$ m$^4$/C$^2$, $\theta=36$ K, $b=1.7\times10^9$ J\,m$^5$/C$^4$, Poisson ratio $\nu=0.241$.

\begin{enumerate}
\item[(a)] Derive the Curie-Weiss temperature $\theta_3$ for polarization along the film normal.
\item[(b)] Show that one percent biaxial compression raises it by about 143 K.
\item[(c)] Find the corresponding shift for in-plane polarization, and the effect of the compression on the out-of-plane permittivity at 300 K and 360 K.
\item[(d)] Estimate the corrections from quantum motion of the soft mode (mode temperature $T_1=80$ K), from thermal mismatch (the film's expansion coefficient exceeds the substrate's by $\delta=6\times10^{-6}$ K$^{-1}$, with $u=-0.01$ at 300 K), and from a $3^\circ$ rotation of the oxygen octahedra.
\item[(e)] The film is 10 nm thick. Find the effect of a 0.5 nm SiO$_2$ interlayer of permittivity 3.9, and estimate the strain that survives if misfit dislocations reach equilibrium.
\item[(f)] Assess the nonlinearity and fields at a gate charge of $10^{13}$ electrons per cm$^2$, estimate the leakage for flat bands, and set the model beside a real gate stack.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) The strained free energy}

The field is $E=dF/dP$. At zero stress and small $P$ it is $E=2aP$, so $\chi=P/(\varepsilon_0E)=1/(2\varepsilon_0a)=C/(T-\theta)$. This confirms the factor 2 in $a$.

Elastic energy is stored by the difference between the actual and the stress-free strain. For $P$ along the normal, both in-plane differences are
\[
e_1=e_2=u-Q_{12}P^2 .
\]
The free face gives $\sigma_3=\sigma_4=\sigma_5=0$. There is no spontaneous shear, so $x_6=0$ gives $\sigma_6=0$. By symmetry $\sigma_1=\sigma_2=\sigma$, and Hooke's law reads
\[
e_1=s_{11}\sigma+s_{12}\sigma
\quad\Longrightarrow\quad
\sigma=\frac{u-Q_{12}P^2}{s_{11}+s_{12}} .
\]
The normal strain adjusts freely and does no work against $\sigma_3=0$. The elastic energy density is therefore
\[
W=\tfrac12(\sigma_1e_1+\sigma_2e_2)=\sigma e_1
=\frac{(u-Q_{12}P^2)^2}{s_{11}+s_{12}} .
\]
Expanding the square and adding $F_0$ gives
\begin{align*}
F&=\frac{u^2}{s_{11}+s_{12}}+a_3P^2+b_3P^4,\\
a_3&=\frac{T-\theta}{2\varepsilon_0C}-\frac{2Q_{12}u}{s_{11}+s_{12}},\qquad
b_3=b+\frac{Q_{12}^2}{s_{11}+s_{12}} .
\end{align*}
The inverse susceptibility is proportional to $a_3$, which vanishes at
\begin{equation*}
\boxed{\;\theta_3=\theta+\frac{4\varepsilon_0CQ_{12}u}{s_{11}+s_{12}}\;}
\end{equation*}
One factor 2 comes from the cross term of the square, the other from the definition of $a$. Since $b_3>0$, the transition to polarization along the normal is continuous. Under compression it is the first instability on cooling and occurs at $\theta_3$; under tension the in-plane instability of part (c) comes first.

Physically, a film polarized along its normal tends to contract in the plane, because $Q_{12}<0$. Compression already imposes that contraction, so polarizing releases elastic energy.

\subsection*{(b) One percent compression}

With $u=-0.01$ the two negative signs cancel:
\[
\theta_3-\theta=
\frac{4(8.854\times10^{-12})(8\times10^4)(-0.0135)(-0.01)}
{2.67\times10^{-12}}\ \mathrm{K}
=143\ \mathrm{K}.
\]
The units agree: $\varepsilon_0Q_{12}/(s_{11}+s_{12})$ has units (F/m)(m$^4$/C$^2$)(J/m$^3$) = F\,J/C$^2$ = 1. With $\theta=36$ K, $\theta_3=179$ K.

As a test, the full six-component elastic energy was minimized numerically over the three free strains, and the temperature of zero curvature in $P$ was located. It gave the same shift, 143.26 K.

The stress at $P=0$ is $\sigma=u/(s_{11}+s_{12})=-3.7$ GPa. At such a stress linear elasticity is an assumption, and terms of order $u^2$ in the shift have been left out.

\subsection*{(c) The other axis, and the permittivity}

Let $P$ lie along axis 1. Now $e_1=u-Q_{11}P^2$ and $e_2=u-Q_{12}P^2$. To first order in $P^2$, the elastic energy changes by the initial stress times the change in elastic strain:
\[
\Delta W=\sigma_1\Delta e_1+\sigma_2\Delta e_2
=-\frac{u}{s_{11}+s_{12}}(Q_{11}+Q_{12})P^2 .
\]
Adding this to $aP^2$ and setting the coefficient to zero gives
\[
\theta_1-\theta=\frac{2\varepsilon_0C(Q_{11}+Q_{12})u}{s_{11}+s_{12}}
=-172\ \mathrm{K}.
\]
Compression thus favours the normal axis. Under one percent tension both shifts change sign, and in-plane polarization is favoured; its direction within the plane depends on quartic terms not given here.

Above $\theta_3$ the out-of-plane permittivity is $\varepsilon_f\simeq C/(T-\theta_3)$, where the vacuum contribution of 1 is negligible. At 300 K,
\[
\frac{80\,000}{300-36}=303
\quad\longrightarrow\quad
\frac{80\,000}{300-179.3}=663 .
\]
At 360 K and the same strain the values are 247 and 443. The gain falls from a factor 2.2 to 1.8 because the film is further from its instability.

\subsection*{(d) Corrections to the transition temperature}

\paragraph{Quantum motion.} In a simple soft-mode model, anharmonicity stiffens the mode in proportion to its mean-square displacement. At fixed oscillator frequency this is proportional to the mean energy, classically $kT$. The quantum replacement for $T$ is the mean oscillator energy divided by $k$:
\[
T_{\rm eff}=T_1\left(\frac12+\frac1{e^{T_1/T}-1}\right)
=\frac{T_1}{2}\coth\frac{T_1}{2T}.
\]
It cannot fall below $T_1/2=40$ K. The unstrained crystal, with $\theta=36$ K, therefore has no transition in this model. For the strained film, $T_{\rm eff}=\theta_3$ gives
\[
T=\frac{T_1}{2\,\mathrm{artanh}(T_1/2\theta_3)}=176\ \mathrm{K},
\]
only 3 K below the classical value. At 300 K, $T_{\rm eff}$ is about 2 K above $T$, which lowers the strained permittivity of part (c) from 663 to 653. The 143 K is thus a shift of the Curie-Weiss parameter, not a difference between two observed transitions.

\paragraph{Thermal mismatch.} On cooling, the free film would shrink more than the substrate, which relieves compression: $u(T)=-0.01+\delta(300\ \mathrm{K}-T)$. Write $K=4\varepsilon_0CQ_{12}/(s_{11}+s_{12})=-14\,326$ K. The condition $T=\theta+Ku(T)$ is linear in $T$, so
\[
T=\frac{\theta+K(-0.01+300\ \mathrm{K}\times\delta)}{1+K\delta}
=\frac{36+117.5}{1-0.086}\ \mathrm{K}=168\ \mathrm{K}.
\]
This is 11 K below $\theta_3$. The value $u=-0.01$ in (b) refers to the strain at the instability itself.

\paragraph{Octahedron rotation.} Let the oxygen displacement be $q=0.195\ \mathrm{nm}\times\tan3^\circ=0.0102$ nm, and add a coupling $gq^2P^2$ with the rough magnitude $|g|=2\times10^{29}$ J\,m$^{-1}$\,C$^{-2}$. This changes $a_3$ by $gq^2$, and hence the instability temperature by $2\varepsilon_0C|g|q^2\simeq30$ K in magnitude. A positive $g$ lowers it. Here $g$ is taken at fixed in-plane strain. If it is instead taken at zero stress, the rotation's own in-plane strain must be added. For a rotation about the film normal this is a contraction of roughly 0.1\%, which relieves part of the compression and lowers the instability temperature by a further 10 to 20 K. For a rotation about an in-plane axis this term is smaller, and $g$ itself differs. The rotation is held fixed here, although strain would change it in a real film.

\subsection*{(e) Size effects}

\paragraph{Interlayer.} An amorphous SiO$_2$ layer cannot itself impose coherence. Assume that the strain was set before the layer formed and has been retained. Let the film have thickness $d$ and the interlayer thickness $t$ and permittivity $\varepsilon_i$. The displacement $D$ is continuous, so the voltage is
\[
V=\frac{D}{\varepsilon_0}\left(\frac d{\varepsilon_f}+\frac t{\varepsilon_i}\right).
\]
Define the apparent permittivity by $V=Dd/(\varepsilon_0\varepsilon_{\rm app})$. Then
\[
\frac1{\varepsilon_{\rm app}}=\frac{T-\theta_3}{C}+\frac{t}{\varepsilon_id}
=\frac1C\left[T-\left(\theta_3-\frac{Ct}{\varepsilon_id}\right)\right].
\]
The interlayer lowers the apparent Curie-Weiss temperature by
\[
\frac{Ct}{\varepsilon_id}=\frac{80\,000\times0.5}{3.9\times10}\ \mathrm{K}
=1026\ \mathrm{K},
\]
seven times the strain shift. At 300 K the strained stack has $\varepsilon_{\rm app}=70$, although its film has 663.

The equivalent oxide thickness is $\mathrm{EOT}=3.9d/\varepsilon_f+t$ for an SiO$_2$ interlayer. At 300 K compression lowers it from 0.629 nm to 0.559 nm. The gain is
\[
3.9d\left(\frac{T-\theta}{C}-\frac{T-\theta_3}{C}\right)
=\frac{3.9d(\theta_3-\theta)}{C}=0.070\ \mathrm{nm}.
\]
At fixed strain and in the linear Curie-Weiss regime, this gain is independent of temperature and of $t$. The same expression divided by 3.9 gives the series layer that cancels the strain shift: $t/\varepsilon_i=0.0179$ nm.

\paragraph{Dislocations.} Now take a film in direct crystalline contact with the substrate, without the interlayer. Let $\epsilon$ be the magnitude of the remaining compression in a film of thickness $h$, and $b_d=0.39$ nm the Burgers length. Two orthogonal arrays of edge dislocations have total line length $2(|u|-\epsilon)/b_d$ per area. With line energy $\Lambda$, the energy per area is
\[
U=\frac{h\epsilon^2}{s_{11}+s_{12}}+\frac{2(|u|-\epsilon)\Lambda}{b_d},
\qquad
\Lambda=\frac{\mu b_d^2}{4\pi(1-\nu)}\left(\ln\frac h{b_d}+1\right).
\]
This $\Lambda$ is the isotropic estimate; the added 1 stands for the core. Setting $dU/d\epsilon=0$ gives $\epsilon=\Lambda(s_{11}+s_{12})/(b_dh)$. For an isotropic solid of Young modulus $Y$, $s_{11}+s_{12}=(1-\nu)/Y$ and $\mu=Y/[2(1+\nu)]$, so
\[
\epsilon=\frac{b_d[\ln(h/b_d)+1]}{8\pi(1+\nu)h}.
\]
At $h=10$ nm this is 0.53\%, which leaves a shift of 76 K. The full one percent is the equilibrium state only up to $h=4.2$ nm. Both numbers are rough, because they depend on the core term: replacing the added 1 by 0 or 2 changes the strain at 10 nm to 0.41\% or 0.66\%, and the limiting thickness to 2.1 or 5.9 nm. Barriers to dislocation formation can keep thicker films more strained.

\subsection*{(f) Gate charge, leakage and the real stack}

The charge gives $P\simeq D=1.6$ $\mu$C/cm$^2$. From $E=2a_3P+4b_3P^3$, the nonlinear part relative to the linear part is $2b_3P^2/a_3=1.1\%$ at 300 K. For the small-signal permittivity, set by $dE/dP$, the change is three times larger, $6b_3P^2/a_3=3.2\%$. Both are small, so the linear permittivity is adequate. The field is 0.028 MV/cm in the film and 4.6 MV/cm in the interlayer. The interlayer field is about half the breakdown field of thicker SiO$_2$ films, roughly 10 MV/cm; that value need not hold for a 0.5 nm layer.

For leakage, neglect the fields (flat bands) and count only the electrons leaving the silicon. Take a conduction-band offset $\phi=0.1$ eV between silicon and film, the Fermi level at the silicon band edge, and free-electron mass $m$. Integrating the flux over momenta with $p_z^2/2m>\phi$ gives
\[
J=\frac{2e}{h_P^3}\int\frac{p_z}{m}e^{-p^2/2mkT}d^3p
=\frac{2e}{h_P^3}\,(kTe^{-\phi/kT})(2\pi mkT)
=\frac{4\pi emk^2T^2}{h_P^3}e^{-\phi/kT},
\]
where $h_P$ is Planck's constant. At 300 K, $J=2.3\times10^5$ A/cm$^2$. This assumes that electrons cross the film without scattering. At a mobility of 5 to 10 cm$^2$/(V\,s), typical of SrTiO$_3$ at room temperature, diffusion through 10 nm would lower this value by a factor of roughly 10 to 20, if the film is given the free-electron density of states. A larger density of states carries more diffusion current: three times the free-electron value, as three conduction bands of about the free mass would give, reduces the factor to about 4.5 to 8, and heavier bands reduce it further.

The interlayer is modelled as a square barrier of height $V_b=3.1$ eV, with wave number $k_z$ on both sides and decay constant $\kappa$ inside. For transmitted amplitude $\tau$, continuity of the wave and its slope, carried back through the barrier, gives
\[
1=\tau\left[\cosh\kappa t+\frac i2\left(\frac\kappa{k_z}-\frac{k_z}\kappa\right)\sinh\kappa t\right].
\]
Using $\cosh^2=1+\sinh^2$, with $k_z^2\propto E_z$ and $\kappa^2\propto V_b-E_z$,
\[
|\tau|^2=\left[1+\frac{V_b^2\sinh^2\kappa t}{4E_z(V_b-E_z)}\right]^{-1}
=9.1\times10^{-5}
\]
at the typical energy $E_z=\phi+kT$. The product is about 20 A/cm$^2$. This flat-band estimate uses the free-electron mass throughout, also in place of silicon's conduction-band valleys, and ignores the effect of $\phi$ on the wave number in the film. A tunnelling mass of 0.4 to 0.5 $m$ in SiO$_2$, which is more realistic, would raise the leakage by a factor of about 7 to 11, when the wave and its slope divided by the local mass are matched at the interfaces; the smaller wave number in the film would roughly halve it. The estimate does not carry over to the gate charge above. There the interlayer drops $4.6$ MV/cm $\times\,0.5$ nm $=0.23$ V, which exceeds $\phi/e$. Electrons driven from the silicon towards the film then need no thermal activation, and the leakage is larger.

The parameters are roughly those of SrTiO$_3$. Full coherence with silicon, with the cells rotated by $45^\circ$, would require roughly 1.7\% compression; on silicon, the 1\% used here would therefore mean a partly relaxed film. Of the assumptions examined here, the one whose failure moves the result most is that of ideal electrodes: the 0.5 nm interlayer shifts the apparent Curie-Weiss temperature by $-1026$ K. Yet removing it raises the flat-band leakage estimate by three to four orders of magnitude if electrons cross the film without scattering, and by roughly two to three if they diffuse through it with the free-electron density of states, depending on the tunnelling mass; a larger density of states in the film brings the diffusive case closer to the first. For this stack, strain improves the film much more than it improves the gate capacitance. The finite depth of the charge in silicon, left out here, adds a further series capacitance and makes the relative gain smaller still. The numerical output lists the values used.

\section*{Computed values}
\begin{verbatim}
Q11: 0.046 m^4/C^2
Q12: -0.0135 m^4/C^2
s11: 3.52e-12 1/Pa
s12: -8.5e-13 1/Pa
s11+s12: 2.67e-12 1/Pa
Curie constant: 80000 K
vacuum permittivity: 8.85419e-12 F/m
biaxial strain: -1 %
biaxial stress at P=0: -3.745 GPa
out-of-plane shift, formula: 143.26 K
out-of-plane shift, full energy: 143.26 K
in-plane shift: -172.4 K
unstrained Curie-Weiss temperature: 36 K
strained Curie-Weiss temperature: 179.3 K
unstrained permittivity, 300 K: 303
strained permittivity, 300 K: 662.6
unstrained permittivity, 360 K: 246.9
strained permittivity, 360 K: 442.6
quantum mode temperature T1: 80 K
zero-point effective temperature: 40 K
strained transition with quantum motion: 176.2 K
thermal expansion difference: 6e-06 1/K
instability with thermal mismatch: 167.9 K
octahedron rotation: 3 deg
rotation coupling g (SI): 2e+29
rotation shift, magnitude: 30 K
film thickness: 10 nm
Burgers length: 0.39 nm
Poisson ratio: 0.241
equilibrium coherent thickness: 4.23 nm
relaxed compression, magnitude: 0.53 %
shift left after relaxation: 76 K
interlayer thickness: 0.5 nm
interlayer permittivity: 3.9
apparent shift from interlayer: -1026 K
t/eps_i cancelling strain shift: 0.0179 nm
stack permittivity, strained, 300 K: 69.8
EOT unstrained, 300 K: 0.629 nm
EOT strained, 300 K: 0.559 nm
gate electron density: 1e+13 1/cm2
gate polarization: 1.6 uC/cm2
quartic coefficient b: 1.7e+09 J m^5/C^4
clamped quartic coefficient b3: 1.768e+09 J m^5/C^4
nonlinear field correction: 1.1 %
film field: 0.0276 MV/cm
interlayer field: 4.64 MV/cm
conduction-band offset: 0.1 eV
interlayer barrier: 3.1 eV
thermionic current, no interlayer: 2.3e+05 A/cm2
interlayer transmission: 9.1e-05
current with interlayer: 20 A/cm2
\end{verbatim}
